# Two-frequency capacitance of a leaky oxide

## Problem

A model SiO$_2$ layer of thickness 1.5 nm lies between metallic plates of assumed area 1000 µm². Its relative permittivity is assumed to be 3.9. At the chosen bias the leakage current density is $J=$ 1 A/cm², and near this bias $J\propto e^{V/V_0}$ with an assumed $V_0=$ 0.25 V. An assumed resistance $R_s=$ 1000 Ω is in series with the layer.

A meter reports the small-signal admittance as a parallel pair, $Y=G_m+i\omega C_m$, with time factor $e^{+i\omega t}$ and $\omega=2\pi f$. The dissipation is $D=G_m/(\omega C_m)$.

1. Find $C_m$ and $D$ in closed form.
2. Recover the layer capacitance $C$ from readings at $f_1=$ 1 MHz and $f_2=$ 10 MHz.
3. Find the minimum of $D$ over frequency.
4. Evaluate the model and compare it with the general formulas.

**Premises.** The response is linear. $C$, $G$ and $R_s$ are positive and independent of frequency, where $G$ is the differential leakage conductance in parallel with $C$.

## Solution

### 1. One internal node

The circuit has a single unknown, the voltage $v$ across the layer. For an applied amplitude $v_a$, current conservation gives

$$\frac{v_a-v}{R_s}=(G+i\omega C)\,v .$$

Solving for $v$ and dividing the current by $v_a$,

$$Y=\frac{G+i\omega C}{1+R_sG+i\omega R_sC}.$$

Multiplying numerator and denominator by the conjugate of the denominator separates the two parts:

$$C_m=\frac{C}{(1+R_sG)^2+(\omega R_sC)^2},\qquad
G_m=\frac{G(1+R_sG)+R_s\omega^2C^2}{(1+R_sG)^2+(\omega R_sC)^2}.$$

The denominator exceeds 1, so $C_m<C$ at every frequency. The ratio of the two parts is

$$D=\omega R_sC+\frac{G(1+R_sG)}{\omega C}.$$

### 2. Eliminating the series resistance and the leakage

The impedance $1/Y$ can be written in terms of the readings or of the circuit elements:

$$\frac1Y=\frac{G_m-i\omega C_m}{G_m^2+\omega^2C_m^2}
=R_s+\frac{G-i\omega C}{G^2+\omega^2C^2}.$$

$R_s$ enters the real part only. Equating the imaginary parts, with $G_m=D\,\omega C_m$, gives

$$\frac{1}{\omega C_m(1+D^2)}=\frac{\omega C}{G^2+\omega^2C^2}
\quad\Longrightarrow\quad
\omega^2C_m(1+D^2)=\omega^2C+\frac{G^2}{C}.$$

The last term is the same at both frequencies. Subtraction removes it, and the common factor $4\pi^2$ cancels. For $f_1\neq f_2$,

$$\boxed{C=\frac{f_1^2C_1(1+D_1^2)-f_2^2C_2(1+D_2^2)}{f_1^2-f_2^2}}$$

where $C_1,D_1$ and $C_2,D_2$ are the readings $C_m,D$ at $f_1$ and $f_2$.

### 3. Minimum dissipation

Completing the square in $D$ gives

$$D=2\sqrt{R_sG(1+R_sG)}+\left(\sqrt{\omega R_sC}-\sqrt{\frac{G(1+R_sG)}{\omega C}}\right)^2 .$$

The square vanishes at one positive frequency, so

$$\boxed{D_{\min}=2\sqrt{R_sG(1+R_sG)}\quad\text{at}\quad
\omega_{\min}=\frac1C\sqrt{\frac{G(1+R_sG)}{R_s}}}$$

The minimum value depends on $R_sG$ alone. The capacitance sets only the frequency at which it occurs.

### 4. Numbers and comparison

With layer thickness $t$, plate area $A$ and relative permittivity $\varepsilon_r$, the elements are

$$C=\frac{\varepsilon_r\varepsilon_0A}{t}=\text{23.021 pF},\qquad
G=A\frac{dJ}{dV}=\frac{AJ}{V_0}=\text{4.00 × 10⁻⁵ S},$$

and $R_sG=$ 0.0400. The closed forms of part 1 then give these readings:

| $f$ (MHz) | $C_m$ (pF) | $D$ | $C_m(1+D^2)$ (pF) |
|---|---|---|---|
| 1 | 20.880 | 0.43225 | 24.781 |
| 10 | 7.2534 | 1.4752 | 23.038 |

**Capacitance.** The raw readings are 0.907 and 0.315 times $C$. The last column is free of $R_s$ but still exceeds $C$ by the fraction $(G/\omega C)^2$, which is 7.65 % at $f_1$ and 0.0765 % at $f_2$. Inserting both rows in the general formula gives

$$C=\text{23.021 pF},$$

the capacitance from which the readings were generated.

**Dissipation.** The general expressions give $D_{\min}=$ 0.408 at $\omega_{\min}/2\pi=$ 1.41 MHz. A direct numerical minimisation of $G_m/(\omega C_m)$ for the one-node circuit places the minimum at 1.41 MHz. This frequency lies between $f_1$ and $f_2$, and both tabulated values of $D$ are above $D_{\min}$.

**Scope of the two results.** The capacitance formula requires equal $C$ and equal $G$ at the two frequencies. It still holds if the series resistance differs between them, because $R_s$ has dropped out of each imaginary part separately. The formula for $D_{\min}$ was derived with all three elements fixed while the frequency varies.